Why SiC MOSFET gate loops open in subthreshold and close above threshold

**1. What symmetry and dimensions fix**

Reversing the gate ramp changes no law of electrostatics. At a given surface potential ψ the semiconductor holds the same charge on both branches. A difference between them must therefore come from a variable with memory, here the number N₊ of interface states per area that hold a hole.

Take an n-channel MOSFET with grounded source and body. Let Vₛ(ψ) = −Qₛ/Cox be the oxide voltage due to the semiconductor charge Qₛ, and V_FB the flat-band voltage with all states neutral. The gate charge balances Qₛ + qN₊, so the oxide drop is Vₛ − qN₊/Cox and

V_G = V_FB + ψ + Vₛ(ψ) − qN₊/Cox.

At small fixed drain voltage and fixed mobility, the current I is proportional to the inversion charge, which rises monotonically with ψ. Equal current then means equal ψ. Define the loop width ΔV(I) as the falling-branch gate voltage minus the rising-branch one at equal current. Subtraction removes V_FB, ψ and Vₛ:

ΔV(I) = (q/Cox) [N₊(rising) − N₊(falling)].

This holds below and above threshold. The question becomes why N₊ differs between branches at low current and not at high current. If the states are acceptor-like, they are neutral with a hole and negative without one. The change is again one q per state, so ΔV is unaffected and only the common offset moves.

Dimensions restrict how the loop closes. Consider deep states, which exchange carriers by capture alone, with full shift V_T = qN_T/Cox for N_T states per area. The ramp rate β (V/s), capture coefficient c (cm³/s) and surface electron density n (cm⁻³) form one voltage, β/(cn). The other voltages are V_T and mφ, where φ = kT/q and m = 1 + dVₛ/dψ is the body factor: in weak inversion, mφ is the gate voltage per e-fold of n when N₊ is fixed. Hence

ΔV = V_T F(β/(cnV_T), V_T/(mφ)).

The function F is found in section 5.

**2. The example**

The parameters are rough typical values for a 4H-SiC power MOSFET: 50 nm oxide (Cox = 69.1 nF/cm²), body doping N_A = 10¹⁷ cm⁻³, V_FB = −2.6 V, gap E_g = 3.26 eV, and band densities N_C = 1.7×10¹⁹ and N_V = 2.5×10¹⁹ cm⁻³ at 300 K. Interface states are uniform in energy with D = 4×10¹¹ cm⁻² eV⁻¹. Their effective cross-section is 10⁻²⁰ cm² for both carriers, giving c = 1.70×10⁻¹³ cm³/s. The gate runs from −10 V to 15 V and back at 1 V/s, with 10 mV on the drain, W/L = 2×10⁵ and a mobility of 20 cm²/(V s).

Solving the gate balance in time, with capture and emission of both carriers, gives:

I = 0.1 nA: ΔV = 2.26 V
I = 1 nA: ΔV = 2.21 V
I = 10 nA: ΔV = 0.28 V
I = 0.1 μA: ΔV = 0.015 V
I = 1 mA: ΔV below 0.1 mV

Threshold, taken as n = N_A, lies at 50 μA when the inversion charge is treated as uniform along the channel. The 10 mV drain voltage is 0.39 kT/q. Allowing n to fall toward the drain lowers this current to about 45 μA and moves the listed loops by less than 1 mV. At 0.1 nA the gate voltages are 1.33 V rising and 3.59 V falling. At 1 mA both are 4.96 V. Halving the time step and the energy spacing together moves the loop by at most 0.23 mV at the three currents compared (0.1 nA, 10 nA and 1 mA).

**3. First contribution: hole capture**

Let h be the probability that a state holds a hole. It gains a hole by capturing one from the valence band or by emitting an electron, and loses it by the reverse processes:

dh/dt = (cp + eₙ)(1 − h) − (cn + eₚ)h.

Here p is the surface hole density. Detailed balance fixes the emission rates:

eₚ = cN_V exp[−(E − E_V)/kT], eₙ = cN_C exp[−(E_C − E)/kT].

At −10 V the model has p = 0.51 N_V ≈ 1.3×10¹⁹ cm⁻³, so cp ≈ 2×10⁶ s⁻¹. Capture takes about half a microsecond, and the sweep starts with the states positive.

Hole capture is necessary for the large loop. With hole exchange switched off and the states first filled with electrons at 15 V, the loop at 0.1 nA falls from 2.26 V to 0.11 V. With hole exchange left on but the sweep turned back at 0 V, before accumulation, it is 0.08 V. Both remainders are estimated in section 4.

Hole capture is not sufficient. With electron exchange switched off, most of the holes stay through the whole sweep and the loop at 0.1 nA is 0.04 V. The charge is still there: at 1 mA the rising branch lies 2.55 V below its normal position. A positive charge that is never removed displaces the curve without opening a large loop.

**4. Second contribution: memory across depletion**

Between accumulation and inversion both p and n are small, and only thermal emission can change h. The wide gap matters here.

On the rising branch, let t_up be the time from flat band to the reading current. A state at x = E − E_V has lost its hole with probability 1 − exp(−eₚt_up). The lost energy range is the integral of this over x. Put y = Y exp(−x/kT) with Y = cN_V t_up, so that dx = −kT dy/y:

∫₀^∞ (1 − e^(−eₚt_up)) dx = kT ∫₀^Y (1 − e^(−y))/y dy ≈ kT (ln Y + γ).

Here γ = 0.577 is Euler's constant, and the last form needs Y ≫ 1. In the example t_up = 6.82 s and Y = 4.25×10⁶ × 6.82 = 2.9×10⁷, so the range is 0.02585 eV × (17.2 + 0.58) = 0.459 eV.

Near the conduction band the loss occurs on the falling branch. States there emit their electron and turn positive again before the reading, so they are positive on both branches and cancel. During this branch n falls as exp(−rt), with r ≈ β/(mφ). For small h, the equation dh/dt ≈ eₙ − cnh has the solution

h = eₙ ∫ exp[−(c/r)(n′ − n_R)] dn′/(rn′), n′ from n_R to ∞,

where n_R is the density at the reading. The exponent is the time integral of cn between the emission and the reading. With ρ = cn_R/r and E₁(x) = ∫ₓ^∞ e^(−s)/s ds, this is h = (eₙ/r) e^ρ E₁(ρ). Since ρ ≈ 0.0014 here, e^ρ ≈ 1 and h = eₙt_dn with t_dn = E₁(ρ)/r = 0.27 s. For larger eₙ, I use 1 − exp(−eₙt_dn) as an interpolation. An error in its effective time enters only through a logarithm. The same integral then gives a lost range of 0.366 eV.

The deep-subthreshold loop is therefore

ΔV_sub ≈ (qD/Cox) {E_g − kT[ln(cN_V t_up) + γ] − kT[ln(cN_C t_dn) + γ]}.

With qD/Cox = 0.928 V per eV, this gives 0.928 × (3.26 − 0.459 − 0.366) = 2.26 V, in agreement with the time-dependent solution.

Changing the gap alone to 1.12 eV leaves 0.31 V in the full solution and 0.29 V in the formula. The two lost ranges consume most of a narrow gap and only a quarter of the wide one. At 448 K, with the gap and V_FB held fixed, the loop is 1.82 V because both lost ranges grow with kT.

The same logarithms explain the remainders in section 3. One e-fold of emission time is worth 0.928 × 0.02585 = 0.024 V. Without hole exchange, states near E_C emit for about 27 s before the rising reading, against 0.27 s at the falling one: 0.024 ln 100 = 0.11 V. With the turn at 0 V the time is about 7 s, giving 0.08 V. Without electron exchange, states near E_V emit for about five times longer by the falling reading, giving 0.04 V.

**5. Third contribution: electrons neutralize the states**

As the gate rises into weak inversion, electrons arrive. For deep states emission is negligible, and so is p, which leaves dh/dt = −cnh. The charge being removed was helping the gate to raise ψ, so its loss acts back on n. Differentiate the gate balance in time, with qN₊/Cox = V_T h:

β = m dψ/dt − V_T dh/dt = m dψ/dt + V_T cnh.

Boltzmann statistics give dn/dt = (n/φ) dψ/dt. Eliminating dψ/dt and dividing by dh/dt removes time:

dn/dh = [n(β − V_T cnh)/(mφ)] / (−cnh) = −n_c/h + an,

n_c = β/(cmφ), a = V_T/(mφ).

This is linear in n when m is constant. Moving an to the left and multiplying by e^(−ah) gives

d(n e^(−ah))/dh = −n_c e^(−ah)/h.

Integrate from h to 1, where n is still negligible. The left side gives −n(h)e^(−ah), and the right side is −n_c times the integral of e^(−as)/s from h to 1, which equals E₁(ah) − E₁(a). Hence

n = n_c e^(ah) [E₁(ah) − E₁(a)], ΔV = V_T h.

The second relation uses h ≈ 0 on the falling branch. This is the function F of section 1 in implicit form.

The surface potential never turns back. Replacing 1/s by its largest value 1/x in E₁ shows that x eˣ E₁(x) < 1. Therefore V_T cnh/β = ah·n/n_c < 1, and dψ/dt stays positive.

Three limits show what each ingredient does.

No feedback (a → 0). The bracket tends to −ln h, so h = exp(−n/n_c). Neutralization then waits until n reaches about n_c.

Strong feedback (ah ≫ 1). Here eˣE₁(x) ≈ 1/x, and E₁(a) is negligible unless h is near 1. This gives n ≈ n_c/(ah), or

ΔV ≈ β/(cn).

The remaining loop does not depend on how many states there were. Almost the whole ramp is spent replacing the charge that electrons remove, and the current nearly stalls.

Last remnant (ah ≪ 1). With E₁(x) ≈ −γ − ln x, and a large so that E₁(a) drops out, h ≈ (1/a) exp(−γ − n/n_c). The deep-state loop then dies exponentially.

A single midgap level with V_T = 2.4 V tests the closed form against the full time-dependent solution. At 1 V/s, a = 53.6 and n_c = 1.3×10¹⁴ cm⁻³. The formula puts h = 0.9, 0.5, 0.2 and 0.05 at n = 2.7×10¹², 4.7×10¹², 1.13×10¹³ and 3.8×10¹³ cm⁻³. At those densities the full solution gives 0.900, 0.500, 0.200 and 0.050. At 10 V/s the densities are ten times larger and the agreement is the same.

The size of the stall follows from these numbers. Between h = 0.9 and h = 0.2 the density grows by a factor of 4.2. With fixed charge this would need mφ ln 4.2 = 0.06 V of gate voltage. Neutralization adds 0.7 × 2.4 = 1.68 V. The rising branch loses its lead over the falling one along this nearly flat stretch.

**6. A small contribution from states near the conduction band**

For the uniform band the loop at 1 μA is 1.1 mV, where the deep-state formula would give far less. States near the Fermi level follow n with a short delay, and this accounts for the difference.

Their equilibrium hole occupancy is h₀ = eₙ/(cn + eₙ), and their relaxation time is τ = 1/(cn + eₙ) = (1 − h₀)/(cn). To first order in the delay, h = h₀ − τ dh₀/dt. On the rising branch dh₀/dt = −h₀(1 − h₀)ψ̇/φ, where ψ̇ = dψ/dt. On the falling branch the sign is opposite, so the difference between branches is

Δh = 2h₀(1 − h₀)² ψ̇/(φcn).

For the sum over energies, dE = kT dh₀/[h₀(1 − h₀)]. The remaining integral of (1 − h₀) from 0 to 1 is 1/2, so

ΔV_lag = (qD/Cox) ψ̇/(cn).

Because these states follow the gate, ψ̇ = β/(m + qD/Cox) ≈ 1/(1.73 + 0.93) = 0.38 V/s. With n = 1.97×10¹⁵ cm⁻³, cn = 335 s⁻¹ and the result is 0.928 × 0.38/335 V, or about 1 mV, close to the computed value.

**7. Return to accumulation, and when closure fails**

On the falling branch the deep states remain neutral through subthreshold, since there are no holes to capture. Holes return at more negative gate voltage, and half of the initial positive charge is back at −2.7 V. This resets the loop for the next sweep.

Closure by threshold is conditional. For deep states the bound V_T cnh/β < 1 of section 5 gives ΔV < β/(cn), and the lag of section 6 also stays below β/(cn). At threshold this is small against ΔV_sub if β ≪ cN_AΔV_sub ≈ 4×10⁴ V/s. The deep-state remainder at threshold is exponentially small under the stricter condition n_c ≪ N_A, or

β ≪ c N_A mφ ≈ 750 V/s

in the example. At 10⁸ V/s, starting from the steady state at −10 V, the loop at 1 mA is 2.7 V with Boltzmann statistics. This value depends on how many states capture an electron near 15 V, where the electrons are degenerate. Fermi–Dirac statistics lower the surface density there, fewer states are neutralized, and the loop is 2.4 V. Confinement, left out here, could reduce it further. Both values exceed the slow subthreshold loop because thermal emission has little time: the largest emission rates are cN_C ≈ 3×10⁶ and cN_V ≈ 4×10⁶ s⁻¹, while the rise from −10 V to 5 V takes 0.15 μs. The ceiling, with every state contributing, is 0.928 × 3.26 = 3.0 V. In this model a fast gate edge therefore finds a lower threshold than a slow sweep does.

The opposite failure is a loop that closes too early to be seen. The stall begins near n ≈ β/(cΔV_sub) = 2.6×10¹² cm⁻³, at 1.4 nA. With a cross-section of 10⁻¹⁵ cm² and the same ramp, it would begin near 10⁻¹⁴ A. At 0.1 nA the estimate β/(cn) would then be only 0.3 mV. Within this model, a loop of volts at nanoampere currents in a slow sweep requires weak effective electron capture.

**8. Beside real devices**

Subthreshold loops of up to a few volts are a known feature of SiC MOSFETs, and the example is in that range. Its cross-section is far below the 10⁻¹⁵ cm² scale of an efficient trap. It stands for an effective rate; that it reflects states slightly inside the oxide, reached by tunnelling, is a conjecture here. A single c is a strong assumption, and the shape of the loop depends on it. Spreading it evenly over five values across four decades, with D fixed, lowers the loop at 0.1 nA from 2.26 to 2.05 V but raises it at 10 nA from 0.28 to 1.13 V and at 1 μA from 1 mV to 0.22 V. The sharp stall becomes a gradual closure, still complete at 1 mA.

The uniform D is another simplification: in real SiC interfaces the density rises steeply toward the conduction band. By section 4, states close to that edge are positive on both branches at the subthreshold reading, so there they mainly shift the common curve. Electrons and holes may also have different capture coefficients. The hole coefficient enters the subthreshold loop through the first logarithm of section 4, at 0.024 V per e-fold, as long as accumulation still fills the states.

The other effects estimated here are smaller or common to both branches in the slow sweep. The oxide field reaches 2.9 MV/cm, against a rough breakdown field of 10 MV/cm. The estimated electron tunnelling in 10 s carries about 2×10⁻¹⁵ of the stored charge of 9.7×10¹¹ cm⁻². Incomplete acceptor ionization moves the bulk Fermi level by 49 mV. Confinement raises the lowest electron level by about 0.12 eV at threshold. The change in n(ψ) is common to both branches, but detailed balance lowers eₙ by the same factor, so the range lost near E_C in section 4 shrinks. A shift of 0.055 eV (the effective value for the sheet density) to 0.12 eV raises the loop at 0.1 nA by 0.05 to 0.11 V and changes it at 10 nA by less than 0.01 V. At −10 V, p/N_V = 0.51 makes Boltzmann statistics approximate, but capture there is so fast that the states fill anyway. At 15 V the Boltzmann electron density is about eight times N_C. In the slow sweep the states are neutral long before that point, so the loop is unaffected, but the result at 10⁸ V/s in section 7 does depend on it. The electron mass depends on direction: using 0.58 instead of 0.33 free-electron masses in the thermal velocity changes c, and so the stall density, by a factor of 1.33. Creation of new traps, laterally uneven charge and large drain voltage are outside the model. The numerical output follows.

Computed values

```
oxide capacitance 69.06 nF/cm2; capture coefficient 1.701e-13 cm3/s
inputs: tox 50 nm, NA 1.0e+17 cm-3, VFB -2.6 V, Dit 4.0e+11 /cm2/eV
inputs: sigma 1e-20 cm2, gap 3.26 eV, ramp 1.0 V/s, sweep [-10.0, 15.0, -10.0] V
inputs: W/L 2e+05, mobility 20.0 cm2/Vs, VDS 10 mV
current A | electrons cm-3 | loop V, one c | loop V, c spread 4 decades
  1e-10 | 1.89e+11 | 2.2592 | 2.0500
  1e-09 | 1.91e+12 | 2.2076 | 1.5885
  1e-08 | 1.93e+13 | 0.2796 | 1.1303
  1e-07 | 1.95e+14 | 0.0150 | 0.6560
  1e-06 | 1.97e+15 | 0.0011 | 0.2239
  1e-03 | 2.12e+18 | 0.0000 | 0.0000
shift on halving step and spacing, at 1e-10, 1e-8, 1e-3 A: 0.15, 0.23, 0.00 mV
gate at 1e-10 A: rising 1.330 V, falling 3.589 V
gate at 1e-3 A: rising 4.959 V, falling 4.959 V
falling branch: half of the positive charge is back at -2.69 V
no electron exchange: loop at 1e-10 A 0.0432 V
no hole exchange: loop at 1e-10 A 0.1083 V
sweep stops at 0 V: loop at 1e-10 A 0.0770 V
no electron exchange: shift of both branches at 1e-3 A 2.548 V
4H-SiC gap, 300 K: loop 2.259 V, window formula 2.260 V
   lost near EV 0.459 eV (t_up 6.82 s), near EC 0.366 eV (t_dn 0.269 s)
gap 1.12 eV, 300 K: loop 0.308 V, window formula 0.287 V
   lost near EV 0.432 eV (t_up 2.35 s), near EC 0.379 eV (t_dn 0.458 s)
4H-SiC gap, 448 K: loop 1.819 V, window formula 1.813 V
   lost near EV 0.714 eV (t_up 6.30 s), near EC 0.593 eV (t_dn 0.404 s)
deep level, full shift 2.4 V: ramp V/s | h | n formula cm-3 | h simulated | rate/(c n VT)
  1 | 0.9 | 2.656e+12 | 0.8996 | 0.9222
  1 | 0.5 | 4.727e+12 | 0.5000 | 0.5180
  1 | 0.2 | 1.127e+13 | 0.2001 | 0.2173
  1 | 0.05 | 3.769e+13 | 0.0501 | 0.0650
  body factor 1.733, a 53.6, closing density 1.31e+14 cm-3
  10 | 0.9 | 2.656e+13 | 0.8996 | 0.9220
  10 | 0.5 | 4.728e+13 | 0.5000 | 0.5180
  10 | 0.2 | 1.128e+14 | 0.2001 | 0.2172
  10 | 0.05 | 3.772e+14 | 0.0501 | 0.0649
  body factor 1.725, a 53.8, closing density 1.32e+15 cm-3
stall for sigma 1e-20 cm2: n 2.60e+12 cm-3, current 1.36e-09 A
stall for sigma 1e-15 cm2: n 2.60e+07 cm-3, current 1.44e-14 A
threshold (n = NA): current 4.98e-05 A, ramp limit 747 V/s
ramp 1e8 V/s: loop at 1e-3 A 2.709 V
oxide field: 2.89 MV/cm at 15 V, -0.85 MV/cm at -10 V
tunnel current 3.2e-23 A/cm2; charge in 10 s / stored charge 2.1e-15
stored charge behind the loop 9.74e+11 cm-2
degeneracy: p/NV at -10 V 0.51, n/NC at 1e-3 A 0.125
incomplete ionization (0.2 eV acceptor): Fermi shift 49 mV, both branches
confinement energy at threshold 118 meV, both branches
mass 0.33 to 0.58: capture coefficient changes by factor 1.33
```
